# Semi-Implicit Fourier Evolution of Ferroelectric Domains with a Certified Timestep: test program

```python
"""Semi-implicit Fourier evolution of ferroelectric domains in a gate stack.

Result under test: for F = <a P^2/2 + b P^4/4> + sum lam_k |P_k|^2/2 - E <P>
and rho dP/dt = -dF/dP, the step
  (alpha + lam_I) P_new = (alpha - lam_E) P_old - f'(P_old) + E   (Fourier space)
with alpha = rho/tau + S and lam = lam_I + lam_E obeys
  F_new - F_old <= -(alpha - L/2 - max(lam_E - lam_I)/2) <(P_new-P_old)^2>,
L being the largest f'' between the old and new fields. The same threshold is
the linear stability limit of a uniform equilibrium.
P: polarization (C/m^2); lam = g k^2 + depolarization kernel (m/F);
rho: viscosity (ohm m); tau: time step (s); S: optional stabilizer (m/F).
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fft2, ifft2
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

NM, NS = 1e-9, 1e-9
P0, E_coercive = 0.20, 2.0e8
g, rho = 1.0e-9, 1.0
t_f, t_d = 5 * NM, 1.5 * NM
eps_f, eps_d = 30 * const.epsilon_0, 3.9 * const.epsilon_0
a = -3 * np.sqrt(3) * E_coercive / (2 * P0)
b = -a / P0**2
C_f, C_d = eps_f / t_f, eps_d / t_d
ROUND = 1e-12 * abs(a) * P0**2      # allowance for floating-point energy noise


def f(P):
    return a * P**2 / 2 + b * P**4 / 4


def df(P):
    return a * P + b * P**3


def d2f(P):
    return a + 3 * b * P**2


def k_coth(k, t):
    k = np.asarray(k, dtype=float)
    safe = np.where(k * t < 1e-6, 1.0 / t, k)
    return np.where(k * t < 1e-6, 1.0 / t, safe / np.tanh(safe * t))


def depol(k):
    return 1 / (t_f * (eps_f * k_coth(k, t_f) + eps_d * k_coth(k, t_d)))


# Landau coefficients: the steepest restoring field is the coercive field.
scan = np.linspace(0, P0, 20001)
assert abs(np.max(-df(scan)) / E_coercive - 1) < 1e-6
assert abs(df(P0)) < 1e-6 * E_coercive
# Isolated wall without depolarization: finite-difference residual of tanh.
wall = np.sqrt(2 * g / abs(a))
xw = np.linspace(-5 * wall, 5 * wall, 4001)
pw = P0 * np.tanh(xw / wall)
curv = (pw[2:] - 2 * pw[1:-1] + pw[:-2]) / (xw[1] - xw[0])**2
assert np.max(abs(df(pw[1:-1]) - g * curv)) < 1e-4 * E_coercive

# Finite-volume Poisson solution through the stack.
n_f, n_d = 1000, 300
hz = t_f / n_f
assert abs(n_d * hz - t_d) < 1e-15
z_mid = (np.arange(n_f) + 0.5) * hz


def slab_potential(k, profile, volts=0.0):
    eps = np.r_[np.full(n_f, eps_f), np.full(n_d, eps_d)]
    pol = np.r_[profile, np.zeros(n_d)]
    n = n_f + n_d - 1
    bands = np.zeros((3, n))
    bands[1] = (eps[:-1] + eps[1:]) * (1 / hz + k**2 * hz / 2)
    bands[0, 1:] = -eps[1:-1] / hz
    bands[2, :-1] = -eps[1:-1] / hz
    rhs = pol[:-1] - pol[1:]
    rhs[0] += eps[0] / hz * volts
    return np.r_[volts, solve_banded((1, 1), bands, rhs), 0.0]


def coupling(profile_a, profile_b, k):
    phi = slab_potential(k, profile_b)
    return np.sum(profile_a * np.diff(phi[:n_f + 1])) / t_f


flat = np.ones(n_f)
kernel_error = max(abs(coupling(flat, flat, k) / float(depol(k)) - 1)
                   for k in (0.0, 1e8, 7e8, 3e9))
assert kernel_error < 1e-3
volts = 5.0
E_gate = volts * C_d / (t_f * (C_f + C_d))
phi_v = slab_potential(0.0, 0 * flat, volts)
assert abs((volts - phi_v[n_f]) / t_f / E_gate - 1) < 1e-8

# Lateral Fourier grid.
N, dx = 96, 0.5 * NM
k1 = 2 * np.pi * np.fft.fftfreq(N, dx)
KX, KY = np.meshgrid(k1, k1, indexing="ij")
K = np.hypot(KX, KY)
X, Y = np.meshgrid(np.arange(N) * dx, np.arange(N) * dx, indexing="ij")
grad, dep = g * K**2, depol(K)
lam = grad + dep
zero = np.zeros_like(lam)
lam_min = lam.min()


def fwd(P):
    return fft2(P, norm="forward")


def inv(Pk):
    return ifft2(Pk, norm="forward").real


def energy(P, field=0.0):
    return (np.mean(f(P)) + 0.5 * np.sum(lam * abs(fwd(P))**2)
            - field * np.mean(P))


def force(P, field=0.0):
    return field - df(P) - inv(lam * fwd(P))


def step(P, alpha, lam_I, lam_E, field=0.0):
    rhs = fwd(alpha * P - df(P) + field) - lam_E * fwd(P)
    return inv(rhs / (alpha + lam_I))


def wave(index):
    return np.cos(KX[index] * X + KY[index] * Y)


def certified_run(P, tau, t_end, field=0.0, t_mark=None):
    """Halve tau whenever the decay certificate fails; check every drop."""
    F, t, rejected, accepted, F_mark = energy(P, field), 0.0, 0, 0, None
    while t < t_end * (1 - 1e-9):
        new = step(P, rho / tau, lam, zero, field)
        L = d2f(max(np.max(abs(P)), np.max(abs(new))))
        margin = rho / tau - L / 2 + lam_min / 2
        if margin < 0:
            tau, rejected = tau / 2, rejected + 1
            assert rejected < 60
            continue
        F_new = energy(new, field)
        assert F - F_new >= margin * np.mean((new - P)**2) - ROUND
        P, F, t, accepted = new, F_new, t + tau, accepted + 1
        if t_mark and F_mark is None and t >= t_mark * (1 - 1e-9):
            F_mark = F
    return P, F, F_mark, accepted, rejected, tau


rng = np.random.default_rng(7)
noise = rng.standard_normal((N, N))

# Discrete force against a finite difference of the discrete energy.
base, direction = 0.1 * P0 * noise, rng.standard_normal((N, N))
hh = 1e-5 * P0
slope = (energy(base + hh * direction) - energy(base - hh * direction)) / (2 * hh)
exact_slope = -np.mean(force(base) * direction)
force_scale = np.sqrt(np.mean(force(base)**2))
assert abs(slope - exact_slope) < 1e-5 * force_scale

# Time-step limits at the uniform state held by the gate voltage.
P_e = brentq(lambda p: df(p) + float(depol(0.0)) * p - E_gate,
             0.1, 0.4, xtol=1e-17, rtol=1e-15)
schemes = {"explicit": (zero, lam), "gradient implicit": (grad, dep),
           "gradient+depol implicit": (lam, zero)}
limits = {}
for name, (lam_I, lam_E) in schemes.items():
    worst = np.unravel_index(np.argmax(lam_E - lam_I), lam.shape)
    tau_c = 2 * rho / (d2f(P_e) + (lam_E - lam_I)[worst])
    assert tau_c > 0
    limits[name] = tau_c
    mode, amp0 = wave(worst), 3e-6 * P_e
    for factor in (0.98, 1.02):
        alpha = rho / (factor * tau_c)
        P = P_e + amp0 * mode
        F_start = energy(P, E_gate)
        for _ in range(100):
            P = step(P, alpha, lam_I, lam_E, E_gate)
        amp = np.mean((P - P_e) * mode) / np.mean(mode**2)
        G = (alpha - d2f(P_e) - lam_E[worst]) / (alpha + lam_I[worst])
        assert abs(amp / (amp0 * G**100) - 1) < 0.01
        assert (abs(amp) > amp0) == (factor > 1)
        assert (energy(P, E_gate) > F_start) == (factor > 1)

# Twice the limit: uncertified steps raise F, certified steps do not.
tau_big = 2 * limits["gradient+depol implicit"]
start = P_e * (1 + 1e-3 * noise)
P, F, rise_step = start, energy(start, E_gate), None
for n in range(1, 201):
    P = step(P, rho / tau_big, lam, zero, E_gate)
    F_new = energy(P, E_gate)
    if F_new > F + ROUND:
        rise_step = n
        break
    F = F_new
assert rise_step is not None
P, _, _, _, rej_bias, tau_bias = certified_run(start, tau_big, 100 * NS, E_gate)
assert rej_bias > 0 and np.max(abs(P - P_e)) < 1e-8 * P_e

# Preferred stripe, growth rates and the effect of the stabilizer.
best = minimize_scalar(lambda k: g * k**2 + float(depol(k)),
                       bounds=(1e8, 3e9), method="bounded",
                       options={"xatol": 1e2})
k_star, lam_star = best.x, best.fun
i_min = np.unravel_index(np.argmin(lam), lam.shape)
stripe = wave(i_min)
S_stab = (d2f(P0) - lam_min) / 2
rates = []
for tau, S in ((0.05 * NS, 0.0), (0.5 * NS, 0.0), (5 * NS, 0.0), (5 * NS, S_stab)):
    alpha, P = rho / tau + S, 1e-8 * P0 * stripe
    for _ in range(20):
        P = step(P, alpha, lam, zero)
    amp = np.mean(P * stripe) / np.mean(stripe**2)
    measured = np.log(amp / (1e-8 * P0)) / (20 * tau)
    predicted = np.log((alpha - a) / (alpha + lam_min)) / tau
    assert abs(measured / predicted - 1) < 1e-5
    rates.append((tau, S, measured))
rate_exact = -(a + lam_min) / rho
tau_effective = rho / (rho / (5 * NS) + S_stab)

# First-order accuracy against an explicit fourth-order integration.
P, dt, T = 0.1 * P0 * noise, 0.02 * NS, 4 * NS
for _ in range(round(T / dt)):
    q1 = force(P) / rho
    q2 = force(P + dt * q1 / 2) / rho
    q3 = force(P + dt * q2 / 2) / rho
    q4 = force(P + dt * q3) / rho
    P = P + dt * (q1 + 2 * q2 + 2 * q3 + q4) / 6
reference, errors = P, []
for tau in (0.02 * NS, 0.01 * NS, 0.005 * NS):
    P = 0.1 * P0 * noise
    for _ in range(round(T / tau)):
        P = step(P, rho / tau, lam, zero)
    errors.append(np.sqrt(np.mean((P - reference)**2) / np.mean(reference**2)))
assert 1.7 < errors[1] / errors[2] < 2.3

# Relaxation from noise at zero bias with three nominal time steps.
runs = [certified_run(0.01 * P0 * noise, tau * NS, 40 * NS, t_mark=10 * NS)
        for tau in (0.05, 0.5, 5.0)]
domains, F_domains = runs[0][0], runs[0][1]
assert runs[0][2] < runs[2][2]
weight = abs(fwd(domains))**2
k_mean = np.sum(K * weight) / np.sum(weight)
assert abs(k_mean / k_star - 1) < 0.25

# Single-sinusoid energy and its relaxation.
A = np.sqrt(-4 * (a + lam_min) / (3 * b))
F_sine = -(a + lam_min)**2 / (6 * b)
assert abs(energy(A * stripe) / F_sine - 1) < 1e-9
F_stripe = certified_run(A * stripe, 0.5 * NS, 40 * NS)[1]
assert F_stripe < F_sine

# Sizes of neglected effects.
phi_k = t_f * dep * fwd(domains)
phi_peak = np.max(abs(inv(phi_k)))
E_ox = np.max(abs(inv(phi_k * k_coth(K, t_d))))
E_ox_bias = slab_potential(0.0, P_e * flat, volts)[n_f] / t_d
barrier, m_ox = 3.1 * const.e, 0.4 * const.m_e


def tunnel_part(height):
    decay = 2 * t_d * np.sqrt(2 * m_ox * height) / const.hbar
    return height * np.exp(-decay)


J = const.e / (2 * np.pi * const.h * t_d**2) * (
    tunnel_part(barrier - const.e * phi_peak / 2)
    - tunnel_part(barrier + const.e * phi_peak / 2))
P_peak = np.max(abs(domains))
t_comp = P_peak / J
kz = np.pi / t_f
bend = np.cos(kz * z_mid)
d01, d11 = coupling(bend, flat, k_star), coupling(bend, bend, k_star)
A_star2 = -4 * (a + lam_star) / (3 * b)
stiff = (a + 2.25 * b * A_star2 + g * (k_star**2 + kz**2)) / 2 + d11
assert stiff > 0
bend_ratio, lam_shift = -d01 / stiff, -d01**2 / stiff
eps_si = 11.7 * const.epsilon_0


def lam_silicon(k):
    th = np.tanh(k * t_d)
    lower = k * eps_d * (eps_si + eps_d * th) / (eps_d + eps_si * th)
    return g * k**2 + 1 / (t_f * (eps_f * float(k_coth(k, t_f)) + lower))


lam_si = minimize_scalar(lam_silicon, bounds=(1e8, 3e9), method="bounded",
                         options={"xatol": 1e2}).fun
block_kT = (abs(F_domains) * (np.pi / k_mean)**2 * t_f) / (const.k * 300)


def show(label, value, unit, fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}")


show("P0", P0 * 100, "uC/cm2", ".1f")
show("intrinsic coercive field", E_coercive / 1e8, "MV/cm", ".2f")
print(f"film {t_f/NM:.1f} nm, oxide {t_d/NM:.1f} nm, eps_r "
      f"{eps_f/const.epsilon_0:.1f} and {eps_d/const.epsilon_0:.1f}")
print(f"g {g:.1e} m3/F, rho {rho:.1f} ohm m, grid {N}x{N}, dx {dx/NM:.2f} nm")
show("a", a / 1e9, "1e9 m/F")
show("b", b / 1e10, "1e10 m5/(F C2)")
show("kernel d at k=0", float(depol(0.0)) / 1e9, "1e9 m/F")
show("largest lambda on grid", lam.max() / 1e9, "1e9 m/F", ".2f")
show("minimum lambda, continuous k", lam_star / 1e9, "1e9 m/F", ".4f")
show("minimum lambda, grid", lam_min / 1e9, "1e9 m/F", ".4f")
show("preferred period 2pi/k*", 2 * np.pi / k_star / NM, "nm", ".2f")
show("largest kernel error vs Poisson", kernel_error, "(relative)", ".1e")
show("gate voltage of stress test", volts, "V", ".1f")
show("its field E", E_gate / 1e8, "MV/cm")
show("its uniform polarization", P_e * 100, "uC/cm2", ".2f")
show("f'' there", d2f(P_e) / 1e9, "1e9 m/F")
for name, tau_c in limits.items():
    show("step limit, " + name, tau_c / NS, "ns", ".4f")
print(f"uncertified tau {tau_big/NS:.3f} ns: first energy rise at step {rise_step}")
print(f"certified run: {rej_bias} rejections, final tau {tau_bias/NS:.3f} ns")
show("exact stripe growth rate", rate_exact * NS, "1/ns", ".4f")
show("stabilizer S", S_stab / 1e9, "1e9 m/F")
for tau, S, rate in rates:
    print(f"growth at tau {tau/NS:.2f} ns, S {S/1e9:.3f}e9 m/F: {rate*NS:.4f} 1/ns")
show("effective step of tau 5 ns with S", tau_effective / NS, "ns", ".4f")
for tau, err in zip((0.02, 0.01, 0.005), errors):
    show(f"relative rms error at 4 ns, tau {tau} ns", err, "", ".5f")
for tau, r in zip((0.05, 0.5, 5.0), runs):
    print(f"tau {tau} ns: F(10 ns) {r[2]/1e6:.5f}, F(40 ns) {r[1]/1e6:.5f} J/cm3")
    print(f"  accepted {r[3]}, rejected {r[4]}, final tau {r[5]/NS:.3f} ns")
show("domain period from mean k", 2 * np.pi / k_mean / NM, "nm", ".2f")
show("domain peak |P|", P_peak * 100, "uC/cm2", ".2f")
show("single-sinusoid amplitude", A * 100, "uC/cm2", ".2f")
show("single-sinusoid energy", F_sine / 1e6, "J/cm3", ".4f")
show("relaxed straight-stripe energy", F_stripe / 1e6, "J/cm3", ".4f")
show("peak interface potential, domains", phi_peak, "V")
show("peak oxide field, domains", E_ox / 1e8, "MV/cm", ".2f")
show("oxide field, 5 V uniform state", E_ox_bias / 1e8, "MV/cm", ".1f")
show("tunnelling estimate", J / 1e4, "A/cm2", ".1e")
show("charge compensation time", t_comp / NS, "ns", ".1e")
show("thickness bending of P / mean P", bend_ratio, "")
show("its shift of lambda", lam_shift / lam_star * 100, "%", ".1f")
show("lambda change, uncharged Si", (lam_si / lam_star - 1) * 100, "%", ".2f")
show("domain block energy / kT at 300 K", block_kT, "", ".1f")
show("wall half-width scale", wall / NM, "nm")
print("checks complete")
```

Running it gives:

```
P0: 20.0 uC/cm2
intrinsic coercive field: 2.00 MV/cm
film 5.0 nm, oxide 1.5 nm, eps_r 30.0 and 3.9
g 1.0e-09 m3/F, rho 1.0 ohm m, grid 96x96, dx 0.50 nm
a: -2.598 1e9 m/F
b: 6.495 1e10 m5/(F C2)
kernel d at k=0: 2.627 1e9 m/F
largest lambda on grid: 79.03 1e9 m/F
minimum lambda, continuous k: 1.4070 1e9 m/F
minimum lambda, grid: 1.4071 1e9 m/F
preferred period 2pi/k*: 9.49 nm
largest kernel error vs Poisson: 2.8e-05 (relative)
gate voltage of stress test: 5.0 V
its field E: 3.023 MV/cm
its uniform polarization: 16.61 uC/cm2
f'' there: 2.777 1e9 m/F
step limit, explicit: 0.0244 ns
step limit, gradient implicit: 0.3701 ns
step limit, gradient+depol implicit: 1.4597 ns
uncertified tau 2.919 ns: first energy rise at step 3
certified run: 2 rejections, final tau 0.730 ns
exact stripe growth rate: 1.1910 1/ns
stabilizer S: 1.895 1e9 m/F
growth at tau 0.05 ns, S 0.000e9 m/F: 1.0828 1/ns
growth at tau 0.50 ns, S 0.000e9 m/F: 0.5995 1/ns
growth at tau 5.00 ns, S 0.000e9 m/F: 0.1109 1/ns
growth at tau 5.00 ns, S 1.895e9 m/F: 0.0586 1/ns
effective step of tau 5 ns with S: 0.4774 ns
relative rms error at 4 ns, tau 0.02 ns: 0.04500 
relative rms error at 4 ns, tau 0.01 ns: 0.02234 
relative rms error at 4 ns, tau 0.005 ns: 0.01113 
tau 0.05 ns: F(10 ns) -3.35281, F(40 ns) -3.66396 J/cm3
  accepted 800, rejected 0, final tau 0.050 ns
tau 0.5 ns: F(10 ns) -1.54536, F(40 ns) -3.58330 J/cm3
  accepted 80, rejected 0, final tau 0.500 ns
tau 5.0 ns: F(10 ns) -0.00033, F(40 ns) -0.14940 J/cm3
  accepted 8, rejected 0, final tau 5.000 ns
domain period from mean k: 9.36 nm
domain peak |P|: 15.70 uC/cm2
single-sinusoid amplitude: 15.64 uC/cm2
single-sinusoid energy: -3.6396 J/cm3
relaxed straight-stripe energy: -3.9054 J/cm3
peak interface potential, domains: 0.951 V
peak oxide field, domains: 7.06 MV/cm
oxide field, 5 V uniform state: 37.8 MV/cm
tunnelling estimate: 9.4e+01 A/cm2
charge compensation time: 1.7e+02 ns
thickness bending of P / mean P: 0.247 
its shift of lambda: -8.9 %
lambda change, uncharged Si: 1.28 %
domain block energy / kT at 300 K: 97.0 
wall half-width scale: 0.877 nm
checks complete
```
